# Equivalent Stress Time for Oxide Lifetime under a Varying Stress History

## One damaging event

Suppose that a device fails at the first occurrence of a single event. At a chosen reference stress the event has rate $\lambda$ per unit time. At stress $s$ its rate is $A(s)\lambda$, so $A=1$ at the reference stress. The surviving fraction $S$ obeys

$$\frac{dS}{dt}=-\lambda A(s(t))\,S,\qquad S(0)=1 .$$

Dividing by $S$ and integrating gives $\ln S=-\lambda\int_0^tA\,dt'$. The failed fraction is therefore

$$F(t)=1-e^{-\lambda\xi(t)},\qquad \xi(t)=\int_0^tA(s(t'))\,dt' .$$

The quantity $\xi$ is the time at reference stress that does the same damage. I call it the equivalent time.

This device has no memory: until it fails, it is as good as new. An oxide that accumulates defects does have memory, and the replacement of $t$ by $\xi$ then needs a further assumption.

## The common clock

Let the device have a finite number of damage states, some of them failed, and let $p(t)$ be the column vector of their probabilities. Assume that

$$\frac{dp}{dt}=A(s(t))\,L\,p,\qquad p(0)=p_0, \tag{1}$$

where the matrix $L$ contains the transition rates at reference stress. The conditions are:

- stress multiplies all transition rates by the same factor $A\ge0$, which has a finite integral over any finite time;
- the set of failed states does not depend on stress, and a failed device stays failed;
- the stress history is prescribed, and damage does not alter it.

To solve (1), define $q(t)=e^{-L\xi(t)}p(t)$. Since $d\xi/dt=A$ and $L$ commutes with its own exponential,

$$\frac{dq}{dt}=-A\,e^{-L\xi}Lp+e^{-L\xi}(A\,Lp)=0 .$$

Hence $q$ keeps its initial value $p_0$, and

$$p(t)=e^{L\xi(t)}p_0. \tag{2}$$

No inversion of $\xi(t)$ was used, so intervals with $A=0$ are allowed. Let the row vector $u$ have entries 1 for failed states and 0 for the others. At reference stress $\xi=t$, and the failed fraction is $G(t)=u\,e^{Lt}p_0$. For any permitted history, (2) gives

$$\boxed{F(t)=u\,p(t)=G(\xi(t)).} \tag{3}$$

At constant stress this becomes $F(t)=G(At)$. If the stress dies away so that $\xi$ tends to a finite limit $\xi_\infty$, a fraction $1-G(\xi_\infty)$ never fails by this mechanism.

The same result holds for a continuous damage variable if its path is $X(t)=Y(\xi(t))$, with $Y$ a process whose law is independent of stress, and if the failure level does not depend on stress either. Let $\Theta$ be the equivalent time at which $Y$ first reaches failure. The device fails when $\xi(t)$ first reaches $\Theta$. Because $\xi$ is continuous and never decreases, failure by time $t$ means $\Theta\le\xi(t)$, which has probability $G(\xi(t))$.

## Forms used in calculations

**Hazard.** If $G$ has density $g=dG/d\xi$, the chain rule gives $dF/dt=A\,g(\xi)$. The failure rate of the survivors is

$$h(t)=\frac{dF/dt}{1-F}=A(s(t))\,\frac{g(\xi)}{1-G(\xi)} . \tag{4}$$

The present stress enters through $A$, and the past enters through $\xi$.

**Equivalent age.** After a time $t_1$ at stress 1, the device is in the condition it would have reached after a time $\tau_2$ at stress 2, where $A_2\tau_2=A_1t_1$.

**Life fractions.** Let $x_p$ be the equivalent time at which $G=p$, with $G$ strictly increasing there. At constant stress the corresponding life is $t_p(s)=x_p/A(s)$. Under a varying stress, $F=p$ when $\int A\,dt=x_p$. Division by $x_p$ gives

$$\int_0^t\frac{dt'}{t_p(s(t'))}=1 . \tag{5}$$

An interval with $A=0$ has infinite $t_p$ and contributes nothing. The linear sum of life fractions thus holds for every such quantile, although $G$ itself may be strongly nonlinear.

**Sampled records.** If $\ln A$ varies linearly from $\ln A_1$ to $\ln A_2$ during an interval $\Delta t$, write $A=A_1e^{\kappa t}$ with $\kappa=\ln(A_2/A_1)/\Delta t$. Then

$$\Delta\xi=\frac{A_1(e^{\kappa\Delta t}-1)}{\kappa}
=\Delta t\,\frac{A_2-A_1}{\ln(A_2/A_1)} . \tag{6}$$

For $A_2\to A_1$ this tends to $A_1\Delta t$, which should be coded as a separate case.

## From defects to a Weibull law

Divide an oxide into $N$ independent columns of $n$ cells. An intact cell becomes defective at rate $r$ at reference stress, so its defect probability $q$ obeys $dq/d\xi=r(1-q)$, or

$$q=1-e^{-r\xi}.$$

A column conducts when all its cells are defective, with probability $q^n$. The oxide survives if no column conducts:

$$1-G=(1-q^n)^N,\qquad \ln(1-G)=N\ln(1-q^n).$$

For $r\xi\ll1$, $q\simeq r\xi$ and $\ln(1-q^n)\simeq-q^n$. To leading order,

$$G(\xi)=1-\exp\left[-\left(\frac{\xi}{\eta}\right)^\beta\right],\qquad
\beta=n,\qquad \eta=\frac{1}{rN^{1/n}} . \tag{7}$$

At $\xi=\eta$ the failed fraction is $1-e^{-1}=63.2\,\%$. Since $N$ is proportional to area, $\eta$ varies as $\text{area}^{-1/\beta}$. The result $\beta=n$ belongs to this simple picture, in which $q$ starts linearly in $\xi$; if instead $q\propto\xi^\alpha$, the same steps give $\beta=n\alpha$. The slope used for the oxide example below is an assumed value, not one derived from a cell size.

The next term in $q$ gives $q^n\simeq(r\xi)^n(1-nr\xi/2)$. For $n=4$ and $N=10^{10}$, $r\eta=N^{-1/4}=0.00316$. The exponent at $\xi=\eta$ is then $1-2(0.00316)=0.9937$ instead of 1, in agreement with the value computed from the full column formula.

A test of (3) used one column of four cells with $r=1/(300\ \mathrm{s})$ at 10 MV/cm. The temperature was fixed, $A=e^{\gamma(E-10\ \mathrm{MV/cm})}$ with $\gamma=3.5$ cm/MV, and the field was

$$E(t)=9.5+0.5\sin(2\pi t/700\ \mathrm{s})+0.0002\,t/\mathrm{s}\quad\text{MV/cm}.$$

After 1500 s, $\xi=826.1$ s. Integration of the state equations in real time and the constant-stress distribution evaluated at $\xi$ both gave $F=0.76857$.

## Why constant-stress data are not enough

Consider two hazards, each with Weibull parameters $\beta$ and $\eta$:

$$h_{\rm clock}=\frac{A\beta\,\xi^{\beta-1}}{\eta^\beta},\qquad
h_{\rm rival}=\frac{A^\beta\beta\,t^{\beta-1}}{\eta^\beta}. \tag{8}$$

The first is (4) applied to (7). In the second, ageing follows the calendar. At constant stress $\xi=At$, and the two are identical. They also coincide for $\beta=1$, the memoryless case. For other slopes their ratio is $h_{\rm clock}/h_{\rm rival}=(\xi/At)^{\beta-1}$, which differs from 1 whenever the present $A$ differs from its time average $\xi/t$.

Take $\beta=4$, $\eta=1000$ s at 10 MV/cm, and again $\gamma=3.5$ cm/MV. At 9 MV/cm, $A=e^{-3.5}=0.0302$. A test with 20000 s at 9 MV/cm and 300 s at 10 MV/cm has

$$\xi=0.0302(20000)+300=904\ \mathrm{s}.$$

The common clock gives $F=1-e^{-(0.904)^4}=0.487$ in either order. The rival gives 0.139 if the high field comes first. If it comes last, the rival gives 1 to the four digits printed, because the high-field hazard is then applied at a calendar age above 20000 s. A step-stress test run in both orders can therefore distinguish these two models when constant-stress tests cannot.

## When one clock fails

Let damage require two successive stages with rates $a(t)$ and $b(t)$. Define $x=\int a\,dt$ and $y=\int b\,dt$, with final values $x_f$ and $y_f$. The first stage is completed between $x$ and $x+dx$ with probability $e^{-x}dx$. The second then remains incomplete with probability $e^{-[y_f-y(x)]}$. Hence

$$F=\int_0^{x_f}e^{-x}\left[1-e^{-(y_f-y(x))}\right]dx . \tag{9}$$

The result depends on the path $y(x)$ as well as on its end point. If $b/a$ is constant, the path is the same straight line for every history and a single clock suffices.

Now let both rates be $1/(500\ \mathrm{s})$ at 10 MV/cm, with field accelerations of 3.5 and 1.5 cm/MV. The path has slope $dy/dx=b/a=1$ at 10 MV/cm and $e^{3.5-1.5}=7.4$ at 9 MV/cm. Starting at the high field keeps $y(x)$ lower between the same end points, so (9) gives more failures. For the durations above, $F=0.810$ with the high field first and 0.712 with it last.

Independent competing mechanisms are a different case. Each may keep its own clock, and the survival probabilities multiply:

$$1-F=[1-G_1(\xi_1)][1-G_2(\xi_2)].$$

This result does not depend on order, but in general it cannot be written with one $\xi$.

## Field and temperature

For the oxide example I use

$$A(E,T)=\exp[\gamma(E-E_t)]\exp\left[-\frac{E_a}{k}\left(\frac1T-\frac1{T_t}\right)\right]. \tag{10}$$

Here $E$ is the magnitude of the oxide field, whose polarity is assumed not to change, and $k$ is Boltzmann's constant. The test condition $E_t,T_t$ is the reference, so $A(E_t,T_t)=1$. The signs make $A$ increase with field and temperature. Using (10) with instantaneous values assumes that the damage rate follows the field and temperature without delay.

**Ripple.** For $E=E_0+E_1\sin\theta$ at fixed temperature, averaging over a full period gives

$$\frac{\langle A\rangle}{A(E_0)}=\frac1{2\pi}\int_0^{2\pi}e^{\gamma E_1\sin\theta}d\theta=I_0(\gamma E_1), \tag{11}$$

where $I_0$ is the modified Bessel function. With $\gamma=3.5$ cm/MV and $E_1=0.5$ MV/cm the factor is $I_0(1.75)=1.93$. The ripple averages to zero in the field but not in the damage, because $A$ is convex in $E$.

**Ramp.** For $E=Rt$ at temperature $T_t$,

$$\xi=\int_0^te^{\gamma(Rt'-E_t)}dt'=\frac{e^{\gamma(E-E_t)}-e^{-\gamma E_t}}{\gamma R}.$$

Setting $\xi=\eta$ and neglecting the second exponential gives the field at which 63.2 % have failed:

$$E_{63}=E_t+\frac{\ln(\gamma R\eta)}{\gamma}. \tag{12}$$

For $R=1$ MV/cm/s, $\eta=1000$ s and $E_t=10$ MV/cm, this is $10+\ln(3500)/3.5=12.3$ MV/cm.

## Ten years of a daily stress cycle

The example is a 7 nm SiO$_2$ gate oxide with $\gamma=3.5$ cm/MV, $E_a=0.7$ eV and $\beta=4$. The test capacitor has $\eta=1000$ s at 10 MV/cm and 398.15 K (125 °C). The product has 100 times its area, so

$$\eta_{\rm product}=1000\times100^{-1/4}=316\ \mathrm{s}.$$

Each day has three parts:

| Part | Hours | MV/cm | K | $A$ | $\Delta\xi$ (s) |
|---|---:|---:|---:|---:|---:|
| standby | 16 | 5.0 | 328.15 | $3.23\times10^{-10}$ | $1.86\times10^{-5}$ |
| active | 7.9 | 5.5 | 378.15 | $4.91\times10^{-8}$ | 0.00140 |
| overshoot | 0.1 | 7.0 | 398.15 | $2.75\times10^{-5}$ | 0.00991 |

The overshoot is at the test temperature, so its acceleration is $e^{3.5(7-10)}=2.75\times10^{-5}$. Multiplication by 360 s gives its entry in the last column. The daily sum is 0.01133 s, and the six minutes of overshoot supply 87.5 % of it.

Over 3650 days,

$$\xi=3650\times0.01133=41.4\ \mathrm{s},\qquad
F=1-e^{-(41.35/316.2)^4}=2.92\times10^{-4},$$

or about 290 ppm. For a limit of 100 ppm the permitted equivalent time is

$$\xi_{100}=316.2\,[-\ln(1-10^{-4})]^{1/4}=31.6\ \mathrm{s},$$

which is reached after 7.6 years. If the overshoot period were left unstressed, with the rest of the day unchanged, the model would give 61 years.

Averaging the stress first would hide the problem. The mean field is 5.17 MV/cm and the mean temperature 344.9 K. The true exposure is 67 times that calculated at these means. Part of this comes from the curvature of $A$, and part from high field and high temperature occurring together.

## How far the numbers can be trusted

The oxide parameters are rough typical values for a gate oxide of this thickness. The standby field corresponds to 3.5 V across the oxide. The overshoot corresponds to 4.9 V, which is 40 % higher, and six minutes of it every day is a severe assumed duty. Of the assumptions examined here, the one with the largest effect on the result is the extrapolation from 10 MV/cm to the fields of use. Replace the field factor in (10) by

$$\exp\left[-\gamma E_t^2\left(\frac1E-\frac1{E_t}\right)\right].$$

Its logarithmic slope is $\gamma E_t^2/E^2$, which equals $\gamma$ at the test field. Both laws therefore agree in value and slope there. The ten-year equivalent time nevertheless falls from 41 s to 0.40 s, and the failed fraction from about 290 ppm to $2.6\times10^{-6}$ ppm. Relation (3) holds with either field law, but the value of $\xi$, and with it the lifetime estimate, depends strongly on the choice.

The other effects were sized one at a time, with the remaining parameters held fixed:

- **Uncertain field acceleration.** With $\gamma=3.0$ cm/MV the ten-year failed fraction is 18 %; with 4.0 cm/MV it is 0.55 ppm.
- **Coupling of field and temperature.** Replacing $\gamma$ by $\gamma T_t/T$, with $E_a$ defined at the test field, lowers $\xi$ to 38.4 s. The change in $\xi$ is small because the dominant overshoot, 36.2 s of the total, occurs at $T_t$ and is unaffected. The failed fraction falls by the factor $(38.4/41.35)^4=0.74$. The standby and active parts together fall from 5.2 s to 2.2 s, so the 61 years without overshoot would more than double.
- **A thin spot.** Where 1 nm is missing, the overshoot field rises to $7\times7/6=8.17$ MV/cm and the local damage rate by a factor of 59. Such defects form a separate population and are not described by (7) with the parameters above.
- **Trapped charge.** A sheet of $10^{12}$ charges per cm$^2$ in mid-oxide shifts the field by 0.23 MV/cm, upward on one side and downward on the other. The local rate is multiplied by 2.3 on the side where the field rises and divided by 2.3 on the other. In the column model with the exponential field law, two cells speed up and two slow down, so the product of the four defect probabilities, and with it $F$, is unchanged to leading order. Trapped charge lets damage alter the field, which the third condition of (1) excludes. One clock survives if the trapping follows the same $A$ and the field law is exponential, because a shift $\delta$ then multiplies a rate by $e^{\gamma\delta}$ at every applied field. It is broken if the trapping has its own stress dependence, or if the field law does not factorise in this way, as with the reciprocal law above.
- **Tunnelling heat.** A Fowler–Nordheim estimate for zero temperature with a 3.1 eV barrier and a mass of 0.42 electron masses gives 0.0038 A/cm$^2$ at the test field. With steady one-dimensional heat flow through 0.5 mm of silicon at 100 W/(m K), the temperature rise is 0.0013 K. At the ramp breakdown field it is 0.24 K. Local heating at a breakdown spot is not included.

Differences between parts need an average of their own. If the histories are random but independent of the damage process, (3) holds for each history, and averaging over histories gives

$$F=\langle G(\xi)\rangle,$$

which in general differs from $G(\langle\xi\rangle)$. Let each part have a fixed Gaussian field offset $\delta$ with zero mean and standard deviation $\sigma$. Then $\xi$ is multiplied by $e^{\gamma\delta}$. For small $F$, $G\simeq(\xi/\eta)^\beta$, and the mean failed fraction is multiplied by

$$\langle e^{\beta\gamma\delta}\rangle=e^{(\beta\gamma\sigma)^2/2}. \tag{13}$$

For $\sigma=0.1$ MV/cm this factor is $e^{0.98}=2.66$. Averaging the full Weibull law numerically raises the ten-year result from 292 to 777 ppm, the same factor to three digits. A field spread of 0.1 MV/cm is 2 % of the standby field, yet it is enough to matter when the specification is in parts per million.

The printed values are collected in the numerical output below.

## Computed values

```
Field acceleration gamma: 3.5 cm/MV
Activation energy: 0.7 eV
Weibull slope: 4
Test field: 10 MV/cm
Test temperature: 398.15 K
Test-capacitor Weibull scale: 1000 s
Product/test area ratio: 100
Product Weibull scale at test stress: 316.2 s
Chain, wavy field: equivalent time: 826.134 s
Chain, wavy field: F real-time: 0.7685722
Chain, wavy field: F from clock: 0.7685722
Two-step life-fraction sum: 1.0000000
A at 9 MV/cm, test temperature: 0.0302
Two-step equivalent time (20000 s + 300 s): 903.9 s
Two-step F, common clock, either order: 0.4871
Two-step F, rival hazard, 9 then 10 MV/cm: 1
Two-step F, rival hazard, 10 then 9 MV/cm: 0.1387
Second-stage gamma in two-stage chain: 1.5 cm/MV
Two-stage F, 9 then 10 MV/cm: 0.7119
Two-stage F, 10 then 9 MV/cm: 0.8103
Columns in test capacitor: 1e+10
Column-model exposure at xi=eta (Weibull: 1): 0.9937
standby: 16.0 h, 5.0 MV/cm, 328.15 K, A=3.234e-10, xi=1.863e-05 s/day
active: 7.9 h, 5.5 MV/cm, 378.15 K, A=4.912e-08, xi=0.001397 s/day
overshoot: 0.1 h, 7.0 MV/cm, 398.15 K, A=2.754e-05, xi=0.009913 s/day
Daily equivalent test time: 0.01133 s
Overshoot share of daily exposure: 87.5 %
Ten-year equivalent test time (3650 days): 41.35 s
Ten-year product failed fraction: 292.3 ppm
Equivalent test time to 100 ppm: 31.62 s
Time to 100 ppm: 7.648 years of 365 days
Time to 100 ppm, overshoot period unstressed: 61.21 years
Mean field: 5.173 MV/cm
Mean temperature: 344.90 K
True exposure / exposure at mean stress: 66.53
Ripple 0.5 MV/cm amplitude: mean rate factor: 1.925
Ramp 1 MV/cm/s: 63.2% breakdown field: 12.33 MV/cm
Neglected, reciprocal-field law: ten-year xi: 0.402 s
Neglected, reciprocal-field law: ten-year F: 2.611e-06 ppm
Neglected, field-temperature coupling: ten-year xi: 38.4 s
Gamma 3.0 cm/MV: ten-year F: 1.809e+05 ppm
Gamma 4.0 cm/MV: ten-year F: 0.5512 ppm
1 nm thin spot: overshoot field: 8.167 MV/cm
1 nm thin spot: overshoot rate factor: 59.34
Trapped sheet 1e12 cm^-2: field shift: 0.232 MV/cm
Trapped sheet: rate factor: 2.252
Field spread 0.1 MV/cm: ten-year mean F: 776.8 ppm
Field spread: small-F factor: 2.664
Tunnel current at test field: 0.003798 A/cm^2
Tunnel heating at test field: 0.001329 K
Tunnel current at ramp breakdown: 0.5568 A/cm^2
Tunnel heating at ramp breakdown: 0.2403 K
```
